# Voltage noise of a small floating pad in a plasma

**Q.** A small insulated conductor on a wafer in a plasma collects ions and electrons one at a time, so its voltage must jitter. I would like to know by how much. Before any formula, what do you assume?

**A.** The pad has capacitance $C$ to a large wafer at fixed potential $V_w$. It holds $n$ excess electrons, so with $e>0$

$$V=V_w-\frac{ne}{C}.$$

All potentials are measured from the sheath edge, and $V$ is negative. Singly charged ions arrive independently at a constant mean rate $R$, because the sheath delivers a fixed ion flux. Each ion lowers $n$ by one. Electrons arrive singly, each raising $n$ by one, at a rate that depends on the voltage just before arrival. For now there is no leakage and no secondary emission, and the sheath is steady.

**Q.** Why should the electron rate follow a Boltzmann factor? The electrons striking the pad are not in equilibrium with it.

**A.** They need not be. It is enough that they leave the plasma with a Maxwellian distribution and are then sorted by a retarding potential. An electron of mass $m$ reaches the surface if its velocity towards it exceeds $v_c$, where $mv_c^2/2=-eV$. With $n_s$ the density at the sheath edge, the flux is

$$\Gamma_e=n_s\sqrt{\frac{m}{2\pi kT_e}}\int_{v_c}^{\infty}v\,e^{-mv^2/2kT_e}\,dv
=n_s\sqrt{\frac{kT_e}{2\pi m}}\;e^{eV/kT_e}.$$

I apply this to the pad's own voltage, which assumes that the orbits reaching the pad trace back to the plasma and not to the neighbouring surface. For a pad much smaller than the Debye length this is only approximate. When the pad is positive of its surroundings, slow and grazing orbits trace back to the surface and are empty. For the square pad of the example below, in a plane at wafer potential, traced orbits miss about 0.6 to 0.7% of the flux at one rms deviation and about 4% at three. That weakens the restoring slope and raises the variance by roughly 7%.

Inserting $V$ gives a rate proportional to $e^{-\varepsilon n}$, with

$$\varepsilon=\frac{e^2}{CkT_e}.$$

This is the voltage step of one electron in units of $kT_e/e$. Let $n_0$, not necessarily an integer, be the number at which the two rates balance. The electron rate is then

$$b(n)=R\,e^{-\varepsilon(n-n_0)}.$$

**Q.** The rates balance at $n_0$, so the average currents cancel. Why does the charge not wander without limit, as a difference of two Poisson counts would?

**A.** Because one rate reacts. Follow the mean and the mean square. An electron changes $n^2$ by $(n+1)^2-n^2=2n+1$, and an ion changes it by $(n-1)^2-n^2=1-2n$. Therefore

$$\frac{d\langle n\rangle}{dt}=\langle b\rangle-R,\qquad
\frac{d\langle n^2\rangle}{dt}=\langle(2n+1)b\rangle+R\langle1-2n\rangle.$$

Now put $x=n-n_0$. The same two equations hold for $x$, since the steps are the same. If $\varepsilon|x|\ll1$, then $b\approx R(1-\varepsilon x)$, and

$$\frac{d\langle x\rangle}{dt}=-R\varepsilon\langle x\rangle,$$

$$\frac{d\langle x^2\rangle}{dt}=R\,\langle(2x+1)(1-\varepsilon x)+1-2x\rangle
=R\left(2-2\varepsilon\langle x^2\rangle-\varepsilon\langle x\rangle\right).$$

The 2 is shot noise, one unit from each species. The term $-2\varepsilon\langle x^2\rangle$ is the restoring action: a pad with too many electrons repels further ones. In the steady state $\langle x\rangle=0$ at this order, so $\langle x^2\rangle=1/\varepsilon$. Since $\delta V=-(e/C)x$,

$$\langle\delta V^2\rangle=\frac{e^2}{C^2}\,\frac{CkT_e}{e^2}=\frac{kT_e}{C}.$$

The typical $|x|$ is $\varepsilon^{-1/2}$, so the expansion parameter $\varepsilon|x|$ is about $\sqrt\varepsilon$. The derivation therefore needs $\varepsilon\ll1$, which is the same as an rms voltage small compared with $kT_e/e$.

**Q.** That is the thermal noise of a capacitor at temperature $T_e$. Have you not just rediscovered equipartition?

**A.** The value agrees, but the system is not in equilibrium. A steady stream of ions and electrons is being absorbed, and the ion temperature appears nowhere. $T_e$ entered through the slope of the electron current. The noise came from counting charges.

To see the difference, make the ion current smoother while keeping its mean. Suppose each ion charge came as $m_p$ independent parts of charge $e/m_p$, at rate $m_pR$. The mean-square charge delivered per unit time, in units of $e^2$, would be $m_pR/m_p^2=R/m_p$. The electron noise $R$ and the restoring slope $R\varepsilon$ stay as they were, so

$$\langle\delta V^2\rangle=\frac{kT_e}{C}\,\frac{1+1/m_p}{2}.$$

A perfectly smooth ion current leaves $kT_e/(2C)$. The ions therefore supply half of the variance, although their rate ignores the voltage. Solving the full rate equations for $m_p=4$ and $\varepsilon=0.004$ gives a factor of 0.6252, against 0.625 from the formula.

**Q.** Then why does the ordinary case land on the thermal value?

**A.** Compare it with a resistor. Let $I=eR$ be the magnitude of either current. The electron current varies as $I\,e^{e\delta V/kT_e}$, so its slope at balance defines a differential resistance

$$R_d=\left(\frac{eI}{kT_e}\right)^{-1}=\frac{kT_e}{eI}.$$

A current of independent charges has one-sided noise density $2eI$. The two currents cancel on average but their noises add:

$$S_I=2eI+2eI=4eI=\frac{4kT_e}{R_d}.$$

This is the Johnson formula at $T_e$, and it needs both shot noises at full strength. The voltage noise is $S_IR_d^2/(1+\omega^2\tau^2)$ with $\tau=R_dC$. Since $\int_0^\infty df/[1+(2\pi f\tau)^2]=1/(4\tau)$, its integral is $S_IR_d/(4C)=kT_e/C$, as before.

The same $\tau$ follows from the equation for $\langle x\rangle$, which decays at the rate $R\varepsilon$:

$$\tau=\frac{1}{R\varepsilon}=\frac{CkT_e}{e^2R}.$$

If $\delta V$ is known at one moment, its expected value a time $t$ later is smaller by $e^{-t/\tau}$. Multiplying by the initial value and averaging gives the autocovariance $(kT_e/C)e^{-|t|/\tau}$. For $\varepsilon=0.01$, the full rate equations give an autocorrelation of 0.3686 at $t=\tau$, against $e^{-1}=0.3679$. More plasma shortens the memory. At fixed $T_e$ and $C$ it does not change the variance.

**Q.** You linearized an exponential. For a tiny pad, where one electron matters, I would expect the result to fail.

**A.** Within these rates it survives surprisingly far, and this can be shown without linearizing. Let $p(n)$ be the stationary probability. The net probability flow between $n$ and $n+1$ must be the same for every $n$, and it vanishes far away, so it is zero everywhere:

$$b(n)\,p(n)=R\,p(n+1)\quad\Rightarrow\quad
\frac{p(n+1)}{p(n)}=e^{-\varepsilon(n-n_0)}.$$

Try $p\propto e^{-\varepsilon(n-\mu)^2/2}$. The ratio of neighbours is $e^{-\varepsilon(n-\mu+1/2)}$, which fits if $\mu=n_0+\tfrac12$. The distribution is a Gaussian sampled at the integers.

To find its variance, define

$$Z(s)=\sum_n e^{-\varepsilon(n-\mu)^2/2+s(n-\mu)}.$$

The second derivative of $\ln Z$ at $s=0$ is the variance. Poisson summation replaces the sum over $n$ by a sum of Fourier integrals, each a Gaussian integral:

$$Z(s)=\sqrt{\frac{2\pi}{\varepsilon}}\,e^{s^2/2\varepsilon}
\sum_{k}e^{-2\pi^2k^2/\varepsilon}\,e^{-2\pi ik(\mu+s/\varepsilon)}.$$

The $k=0$ term alone gives the variance $1/\varepsilon$. The terms $k=\pm1$ add $2e^{-2\pi^2/\varepsilon}\cos[2\pi(\mu+s/\varepsilon)]$ to $\ln Z$ at leading order. Differentiating twice,

$$\langle\delta n^2\rangle\approx\frac1\varepsilon-\frac{8\pi^2}{\varepsilon^2}\,e^{-2\pi^2/\varepsilon}\cos(2\pi\mu).$$

No power of $\varepsilon$ corrects the variance; the correction is exponentially small. Even at $\varepsilon=2$ with $n_0=0.1$, the formula predicts a correction of 0.000826 to the value 0.5, and the numerical solution gives 0.500826.

**Q.** Your Gaussian is centred half an electron away from $n_0$. Is that physical?

**A.** It is a real shift within this model, but it depends on a convention. The exponential is curved, so fluctuations raise the mean electron rate above its value at the mean charge. The pad settles slightly more negative, by $-e/(2C)$, until the mean rates agree. If the barrier were instead set by the voltage after arrival, the rate would be $R\,e^{-\varepsilon(n+1-n_0)}$. That replaces $n_0$ by $n_0-1$, and the shift becomes $+e/(2C)$. The width is exactly unchanged, because moving $n_0$ by a whole electron only relabels $n$. The variance is thus the sturdier prediction. For the example below, the empty orbits mentioned earlier move the mean by more than this half electron, and in the positive direction.

**Q.** And the relaxation time? Does it also escape correction?

**A.** No. Consider the average of $f=e^{\varepsilon n}$. An electron arrival changes $f$ by $(e^\varepsilon-1)f$, and the rate $b$ contains $e^{-\varepsilon n}$, which cancels the $n$ dependence. An ion arrival changes $f$ by $-(1-e^{-\varepsilon})f$. Hence

$$\frac{d\langle f\rangle}{dt}=R\,e^{\varepsilon n_0}(e^\varepsilon-1)-R(1-e^{-\varepsilon})\langle f\rangle.$$

This average relaxes at the rate $R(1-e^{-\varepsilon})$, which is $R\varepsilon(1-\varepsilon/2+\dots)$. The simple $\tau$ therefore needs small $\varepsilon$, with a relative correction of order $\varepsilon$.

**Q.** Give me a case with numbers.

**A.** Take a thin square conducting pad, 50 nm on a side, on 10 nm of SiO$_2$ with relative permittivity 3.9. The wafer is unbiased and sits in an argon plasma with $kT_e=4$ eV and a sheath-edge density of $6\times10^{10}$ cm$^{-3}$. The parallel-plate capacitance is

$$C=\frac{3.9\,\epsilon_0\,(50\ \text{nm})^2}{10\ \text{nm}}=8.63\ \text{aF}.$$

One electron then shifts the voltage by $e/C=18.56$ mV, so $\varepsilon=0.01856/4=0.00464$. The variance and rms voltage are

$$\frac{kT_e}{C}=(4\ \text{V})(0.01856\ \text{V})=0.0742\ \text{V}^2,\qquad
\delta V_{\rm rms}=0.272\ \text{V}.$$

That is $272/18.56\approx14.7$ electrons rms, and 6.8% of $kT_e/e$, so the fluctuations are small in the required sense.

For the time scale, ions enter the sheath at the Bohm speed $\sqrt{kT_e/M}=3.11$ km/s, with $M$ the ion mass. Multiplying by density and pad area gives $R=4.66\times10^5$ s$^{-1}$, and

$$\tau=\frac{1}{0.00464\times4.66\times10^5\ \text{s}^{-1}}=0.46\ \text{ms}.$$

The full set of values is in the numerical output.

**Q.** A pad five times as wide as its oxide is thick is hardly a parallel-plate capacitor.

**A.** Agreed, and this is one of the largest errors. The true capacitance can be bracketed. At fixed voltage the field energy is $CV^2/2$, and the actual potential minimizes it. Keep only the energy in the oxide column under the pad. Each vertical line there must still drop the voltage $V$ over the oxide thickness, which costs at least the uniform-field energy. So $C$ is at least the plate value, provided the wafer under the oxide acts as a perfect conductor. In the other direction, raising the permittivity anywhere raises the minimum energy. Filling all space with oxide therefore gives an upper bound, computed numerically as about 17 aF (17.0 on a uniform 24 by 24 mesh, 17.4 on finer graded meshes).

With all else fixed and a conducting wafer, the rms voltage of this thin pad lies between about 0.19 and 0.27 V. Solving the actual geometry, vacuum above and oxide below, gives 13.3 aF, an rms voltage of 0.22 V and $\tau=R_dC$ near 0.7 ms. The bare oxide around the pad also collects charge and couples to it, so the decay is then not a single exponential: in a linear treatment 0.7 ms is the integral of the normalized autocorrelation, and the $1/e$ time is about 10% shorter. A silicon wafer screens over a finite depth, which adds a capacitance in series. A linear flat-band estimate gives 12.9 aF at a doping of $10^{19}$ cm$^{-3}$, 10.8 aF at $10^{17}$ and 8.4 aF at $10^{15}$, the last below the plate value. The two lower dopings are indicative only. At one rms deviation the silicon under the pad moves by about 70 and 140 mV, well above $kT_w/e=26$ mV, so the screening is not linear there, and at $10^{15}$ the mean dopant spacing of 100 nm exceeds the pad width. Side walls or neighbouring conductors would need their own capacitance calculation.

**Q.** What if the voltage swings so far that electrons are no longer repelled? Your exponential would saturate.

**A.** The balance of fluxes tells us how far away that is. Setting $\Gamma_e$ equal to the ion flux $n_s\sqrt{kT_e/M}$ gives

$$e^{eV/kT_e}=\sqrt{\frac{2\pi m}{M}}\quad\Rightarrow\quad
-\frac{eV}{kT_e}=\frac12\ln\frac{M}{2\pi m}.$$

For argon at 4 eV the floating depth is 18.7 V, or about 69 rms deviations. Saturation is irrelevant here.

The same number exposes a weaker point. The electrons that arrive come from the far tail of the distribution, and argon atoms can be excited by electrons of roughly 12 eV. Inelastic collisions can therefore thin out that tail.

**Q.** Then which temperature belongs in the formula?

**A.** The one that describes the slope of the electron flux at the floating voltage:

$$kT_s=\left[\frac{d\ln\Gamma_e}{d(eV)}\right]^{-1}.$$

Only this slope entered the linear derivation, so the small-fluctuation variance becomes $kT_s/C$. For an isotropic distribution $F(E)$ per unit volume of velocity space, the flux over a barrier $W=-eV$ is proportional to $\int_W^\infty(E-W)F\,dE$. Here $E\,dE$ comes from $v^3dv$, and the factor $1-W/E$ from the allowed angles. Differentiating with respect to $W$ gives

$$kT_s=\frac{\int_W^\infty(E-W)F\,dE}{\int_W^\infty F\,dE}.$$

A Maxwellian returns $kT_e$ for any $W$. As a contrast, take a Druyvesteyn distribution, $F\propto e^{-(E/w)^2}$, with the same mean energy and the ion flux held fixed. The floating depth falls to 13.2 V and $kT_s$ to 1.96 eV. With the plate capacitance, the rms voltage drops from 0.27 to 0.19 V. This illustrates the sensitivity; it is not a calculation of the argon distribution.

**Q.** Ions can also knock electrons out of the pad. Does that add noise?

**A.** Yes. Suppose an ion releases one electron with probability $g$, and the electron escapes. The ion event then removes one electron from the pad with probability $1-g$ and two with probability $g$. Its mean step is $1+g$, and its mean-square step is $(1-g)+4g=1+3g$. To balance the mean, electrons must arrive at rate $(1+g)R$, which is also their noise and sets the slope $(1+g)R\varepsilon$. The variance is the total noise over twice the slope:

$$\langle\delta n^2\rangle=\frac{(1+3g)+(1+g)}{2(1+g)\varepsilon}=\frac{1}{\varepsilon}\,\frac{1+2g}{1+g}.$$

An assumed yield of 0.1 raises the variance by 9%.

**Q.** You still hold the ion rate constant. Surely a more negative pad pulls in ions aimed at its neighbourhood.

**A.** It does, and the effect can be calculated for fast ions falling straight down. Let $\phi$ be the change of potential above the wafer when the pad voltage changes by $\delta V$. The pad is far smaller than the 61 µm Debye length, so $\phi$ obeys Laplace's equation near it. An ion of energy $E_i=Mv^2/2$ at height $z$ has a time $z/v$ left to drift sideways. Its total lateral displacement is

$$\mathbf d=-\frac{e}{Mv^2}\int_0^\infty z\,\nabla_\perp\phi\,dz
=-\frac{e}{2E_i}\int_0^\infty z\,\nabla_\perp\phi\,dz.$$

The landing flux changes by the fraction $-\nabla_\perp\!\cdot\mathbf d$. Using $\nabla_\perp^2\phi=-\partial_z^2\phi$ and integrating by parts,

$$-\nabla_\perp\!\cdot\mathbf d=-\frac{e}{2E_i}\int_0^\infty z\,\partial_z^2\phi\,dz
=\frac{e}{2E_i}\int_0^\infty\partial_z\phi\,dz=-\frac{e\,\delta V}{2E_i}.$$

The boundary term $z\,\partial_z\phi$ vanishes at both ends, and $\phi=\delta V$ on the pad. The shape of the pad has dropped out. Computed trajectories over a long strip, with $e\delta V/E_i=\pm0.002$, give a coefficient of 0.4994 in place of $\tfrac12$.

Since $\delta V=-(e/C)x$, the ion rate becomes $R[1+\varepsilon x\,kT_e/(2E_i)]$. This adds to the restoring slope and leaves the leading noise unchanged:

$$\langle\delta V^2\rangle=\frac{kT_e}{C}\,\frac{1}{1+kT_e/(2E_i)}.$$

Here $E_i=18.7+2.0=20.7$ eV, the sheath drop plus the Bohm energy $kT_e/2$, for a collisionless sheath. The variance falls by 9%.

**Q.** And the oxide? A leak would tie the pad to the wafer.

**A.** Let the leak be an ohmic resistance $R_L$ at wafer temperature $T_w$, with no mean voltage across it. It adds conductance $1/R_L$ and thermal current noise $4kT_w/R_L$. Dividing the total noise by four times $C$ and the total conductance gives

$$\langle\delta V^2\rangle=\frac{k}{C}\,\frac{T_e/R_d+T_w/R_L}{1/R_d+1/R_L}.$$

A leak with $R_L=R_d$ to a cold wafer, $T_w\ll T_e$, halves the variance. In the example $R_d=5.4\times10^{13}$ ohm, which corresponds to an oxide resistivity of $1.3\times10^9$ ohm cm. The oxide must be much more resistive than this for the original result to hold.

Tunnelling is no concern at these voltages. If the mean voltage of the pad equals the wafer's, then at five rms deviations the pad is 1.36 V from the wafer, a field of 1.36 MV/cm, against a rough breakdown strength of 10 MV/cm. With an assumed barrier of 3.1 eV and a tunnelling mass of 0.4 electron masses, the estimated tunnelling rate is some thirty orders of magnitude below the ion rate.

**Q.** How close is all this to a real etching tool?

**A.** The density and temperature are rough, plausible values for a high-density argon plasma, and the ion current density is about 3 mA/cm$^2$. The unbiased wafer is a restriction: with a radio-frequency bias, the steady sheath assumed here would need replacing. Real structures also have topography. If walls shade a pad from electrons, its mean voltage can differ from the wafer's, and the oxide field just quoted no longer includes the main stress. A non-uniform plasma can offset the mean even on a flat wafer: at fixed plasma potential, a 5% change in the local $T_e$ moves the 18.7 V floating depth by 0.9 V, more than three rms deviations. Within the flat, unbiased model, fringing and a depleted electron tail matter most: fringing over a conducting wafer brings the rms voltage from 0.27 V to 0.22 V, the Druyvesteyn example alone brings it to 0.19 V, and the two together with ion deflection bring it to about 0.15 V. By the linear screening estimate, which is only indicative at low doping, a lightly doped wafer can remove the gain from fringing. I would therefore read the example as a jitter of roughly 0.15 to 0.3 V, and not as a three-digit prediction.

## Calculated quantities

```
TESTS (dimensionless)
simulated variance / (kTe/C), eps=0.05: 1.004
variance / (kTe/C), ions in 4 parts: 0.6252
lattice: variance of n at eps=2, n0=0.1: 0.500826
lattice: predicted correction to 0.5: 0.000826
autocorrelation at t=tau, eps=0.01: 0.3686
ion capture slope, strip trajectories: 0.4994
EXAMPLE INPUTS
electron temperature: 4.0 eV
sheath-edge density: 6.0e+10 cm^-3
ion mass (argon): 39.95 u
pad side: 50 nm; oxide: 10 nm
oxide relative permittivity: 3.9
EXAMPLE RESULTS
parallel-plate capacitance: 8.633 aF
voltage per electron e/C: 18.56 mV
eps = e^2/(C kTe): 0.00464
voltage variance kTe/C: 0.07424 V^2
rms voltage, formula: 272.46 mV
rms voltage, master equation: 272.46 mV
rms electron number: 14.68
rms voltage / (kTe/e): 0.0681
mean voltage shift -e/(2C): -9.28 mV
Bohm speed: 3.108 km/s
ion current density: 2.988 mA/cm^2
ion arrival rate: 4.662e+05 1/s
relaxation time: 0.462 ms
floating depth below sheath edge: 18.72 V
NEGLECTED EFFECTS
oxide-filled capacitance (upper bound): 17.01 aF
rms voltage with that capacitance: 194.1 mV
Druyvesteyn floating depth: 13.23 V
Druyvesteyn slope temperature: 1.955 eV
Druyvesteyn rms voltage: 190.5 mV
secondary yield assumed: 0.10
variance factor, secondaries: 1.0909
ion energy at wafer: 20.72 eV
variance factor, ion deflection: 0.9120
distance to electron saturation: 68.7 rms
Debye length at sheath edge: 60.7 um
five-rms voltage: 1.362 V
oxide field at five rms: 1.362 MV/cm
barrier: 3.1 eV; oxide mass: 0.4 m_e
log10(tunnel rate / ion rate), five rms: -30.8
differential resistance kTe/(eI): 5.355e+13 ohm
oxide resistivity giving equal leak: 1.34e+09 ohm cm
```
